# The Dirac-Fock orbital Hessian and optimisation to its saddle point: test program

```python
"""Orbital Hessian of the Dirac-Fock energy and a minimax Newton optimiser.

Result under test: for E(kappa), kappa = rotations occupied -> virtual,
  E = E0 + g.x + x.H.x/2,  x = (Re kappa, Im kappa),
the electron-positron block Hpp is negative when
  Delta = min(eps_occ) - max(eps_neg) > 2 vmax   (vmax: top of Hartree potential),
the electron-electron block Hee is positive only for a stable state, and
  Heff = Hee - Hep Hpp^-1 Hpe
is, where the positronic gradient vanishes, the Hessian of the energy
maximised over positronic rotations.
Hartree atomic units; rest energy subtracted; Dirac-Coulomb, empty negative sea.
Small-component functions are sigma.p times the large-component functions.
"""
from types import SimpleNamespace as Bag
import numpy as np
from scipy.constants import fine_structure
from scipy.linalg import expm
from pyscf import gto, scf, lib

LIGHT = 1.0 / fine_structure
norm = np.linalg.norm


def dag(m):
    return m.conj().T


def power(m, exponent):
    w, u = np.linalg.eigh(m)
    return (u * w**exponent) @ dag(u)


def build(atoms, shells, c, charge=None):
    """Matrices in an orthonormal four-component basis.
    shells: element -> list of (l, exponent), l = 0 or 1.
    charge: nuclear charge of a one-centre model (placed on an H site)."""
    def molecule(table, cart):
        basis = {el: [[l, [a, 1.0]] for l, a in rows] for el, rows in table.items()}
        return gto.M(atom=atoms, unit='Bohr', basis=basis, cart=cart,
                     spin=0 if charge is None else 1, verbose=0)
    mol = molecule(shells, False)
    # scalar Gaussians that contain the large functions and their derivatives
    aux = molecule({el: sorted({(m, a) for l, a in rows for m in range(l + 2)})
                    for el, rows in shells.items()}, True)
    loc = aux.ao_loc_nr()
    where = {(aux.bas_atom(b), aux.bas_angular(b), float(aux.bas_exp(b)[0])): loc[b]
             for b in range(aux.nbas)}
    overlap = aux.intor('int1e_ovlp')
    na, nl = aux.nao_nr(), mol.nao_nr()
    value, grad = np.zeros((na, nl)), np.zeros((3, na, nl))
    dpos = [[0, 1, 2], [1, 3, 4], [2, 4, 5]]
    col = 0
    for b in range(mol.nbas):
        at, l, a = mol.bas_atom(b), mol.bas_angular(b), float(mol.bas_exp(b)[0])
        s0, p0, root = where[at, 0, a], where[at, 1, a], np.sqrt(a)
        for j in range(2 * l + 1):
            if l == 0:
                value[s0, col] = 1.0
                for k in range(3):
                    grad[k, p0 + k, col] = -root
            else:
                value[p0 + j, col] = 1.0
                d0 = where[at, 2, a]
                for k in range(3):
                    same = float(k == j)
                    grad[k, d0 + dpos[k][j], col] = -root * np.sqrt(1 + 2 * same)
                    grad[k, s0, col] = 2 * root * same
            col += 1
    scale = 1 / np.sqrt(np.diag(overlap))
    value, grad = value * scale[:, None], grad * scale[None, :, None]
    sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
    two = np.eye(2)
    large = np.kron(two, value)
    moment = sum(np.kron(sigma[k], -1j * grad[k]) for k in range(3))
    s2 = np.kron(two, overlap)
    v2 = np.kron(two, aux.intor('int1e_nuc')) * (charge or 1)
    s_l, s_s = large.T @ s2 @ large, dag(moment) @ s2 @ moment
    x_l, x_s = power(s_l, -0.5), power(s_s, -0.5)
    c_l, c_s = large @ x_l, moment @ x_s
    n = c_l.shape[1]
    pot = np.zeros((2 * n, 2 * n), complex)
    pot[:n, :n], pot[n:, n:] = dag(c_l) @ v2 @ c_l, dag(c_s) @ v2 @ c_s
    h = pot.copy()
    h[:n, n:] = c * dag(moment @ x_l) @ s2 @ c_s
    h[n:, :n] = dag(h[:n, n:])
    h[n:, n:] -= 2 * c**2 * np.eye(n)
    # (pq|rs) = sum_Q B[Q,p,q] B[Q,r,s] from the eigenvectors of the scalar integrals
    w, u = np.linalg.eigh(aux.intor('int2e', aosym='s4'))
    keep = w > 1e-11 * w[-1]
    vectors = lib.unpack_tril(np.ascontiguousarray((u[:, keep] * np.sqrt(w[keep])).T))
    B = np.zeros((len(vectors), 2 * n, 2 * n), complex)
    for part, coef in ((slice(0, n), c_l), (slice(n, 2 * n), c_s)):
        for one_spin in coef.reshape(2, na, n):
            B[:, part, part] += dag(one_spin) @ (vectors @ one_spin)
    return Bag(h=h, B=B, pot=pot, enuc=mol.energy_nuc(), mol=mol, c=c,
               to_l=x_l @ s_l, to_s=x_s @ s_s)


def energy(s, occ):
    """Energy from its definition: one-electron, direct and exchange sums."""
    n, N = occ.shape
    half = (s.B.reshape(-1, n) @ occ).reshape(-1, n, N)
    m = dag(occ) @ half
    direct = np.sum(np.einsum('Qii->Q', m).real**2)
    exchange = np.sum(abs(m)**2)
    return np.trace(dag(occ) @ s.h @ occ).real + 0.5 * (direct - exchange) + s.enuc


def fock_matrix(s, occ):
    """Fock matrix and the half-transformed integral vectors."""
    n, N = occ.shape
    half = (s.B.reshape(-1, n) @ occ).reshape(-1, n, N)
    rho = np.einsum('pi,Qpi->Q', occ.conj(), half).real
    exchange = np.tensordot(half, half.conj(), ([0, 2], [0, 2]))
    return s.h + np.tensordot(rho, s.B, 1) - exchange, half


def local_model(s, occ):
    """Gradient, Hessian and their electronic/positronic parts at one determinant."""
    n, N = occ.shape
    nq = len(s.B)
    fock, half = fock_matrix(s, occ)
    e_occ, u = np.linalg.eigh(dag(occ) @ fock @ occ)
    occ, half = occ @ u, half @ u
    vir = np.linalg.qr(occ, mode='complete')[0][:, N:]
    e_vir, u = np.linalg.eigh(dag(vir) @ fock @ vir)
    order = np.r_[n // 2:n - N, 0:n // 2]          # electronic first, positronic last
    e_vir, vir = e_vir[order], vir @ u[:, order]
    nv = n - N
    m = nv * N
    ov = (dag(vir) @ half).reshape(nq, m)
    oo = (dag(occ) @ half).reshape(nq, N * N)
    mixed = dag(vir) @ (oo.T @ s.B.reshape(nq, -1)).reshape(N, N, n, n) @ vir
    A = ov.T @ ov.conj() - mixed.transpose(2, 1, 3, 0).reshape(m, m)
    P = ov.T @ ov
    P = P - P.reshape(nv, N, nv, N).transpose(0, 3, 2, 1).reshape(m, m)
    off = P.imag - A.imag
    W = 2 * np.block([[A.real + P.real, off], [off.T, A.real - P.real]])
    gaps = (e_vir[:, None] - e_occ).ravel()
    H = W + np.diag(2 * np.tile(gaps, 2))
    f = (dag(vir) @ fock @ occ).ravel()
    g = 2 * np.concatenate([f.real, f.imag])
    ne = (nv - n // 2) * N
    e, p = np.r_[0:ne, m:m + ne], np.r_[ne:m, m + ne:2 * m]
    hee, hep, hpp = H[np.ix_(e, e)], H[np.ix_(e, p)], H[np.ix_(p, p)]
    sol = np.linalg.solve(hpp, np.column_stack([hep.T, g[p]]))
    heff = hee - hep @ sol[:, :-1]
    E = energy(s, occ)
    return Bag(E=E, g=g, H=H, W=W, e=e, p=p, hee=hee, hep=hep, hpp=hpp, sol=sol,
               heff=0.5 * (heff + heff.T), geff=g[e] - hep @ sol[:, -1],
               merit=E - 0.5 * g[p] @ sol[:, -1], occ=occ, vir=vir,
               e_occ=e_occ, e_el=e_vir[:nv - n // 2], e_pos=e_vir[nv - n // 2:])


def rotate(pt, x):
    m = len(x) // 2
    kappa = (x[:m] + 1j * x[m:]).reshape(pt.vir.shape[1], -1)
    K = pt.vir @ kappa @ dag(pt.occ)
    return expm(K - dag(K)) @ pt.occ


def minimax_step(pt, radius):
    """Minimise over electronic, maximise over positronic rotations."""
    w, u = np.linalg.eigh(pt.heff)
    b = u.T @ pt.geff
    shift = max(0.0, 1e-3 - w[0])
    while norm(b / (w + shift)) > radius:
        shift = 1.5 * shift + 0.02
    x = np.zeros(len(pt.g))
    x[pt.e] = -u @ (b / (w + shift))
    x[pt.p] = -(pt.sol[:, :-1] @ x[pt.e] + pt.sol[:, -1])
    return x


def optimise(s, occ, radius=0.4, limit=80):
    pt = local_model(s, occ)
    history = [norm(pt.g)]
    for _ in range(limit):
        if history[-1] < 1e-6:
            return pt, history
        trial = local_model(s, rotate(pt, minimax_step(pt, radius)))
        if trial.merit > pt.merit + 1e-8:
            radius *= 0.35
            continue
        pt, radius = trial, min(0.8, 1.6 * radius)
        history.append(norm(pt.g))
    raise AssertionError('minimax optimiser did not converge')


def lowest_electronic(matrix, N):
    n = len(matrix)
    return np.linalg.eigh(matrix)[1][:, n // 2:n // 2 + N]


def damped_diagonalisation(s, occ, cycles):
    """Self-consistent field: average old and new Fock matrices, refill orbitals."""
    fock = fock_matrix(s, occ)[0]
    for _ in range(cycles):
        occ = lowest_electronic(fock, occ.shape[1])
        fock = 0.5 * (fock + fock_matrix(s, occ)[0])
    return energy(s, occ)


def closed_shell(s):
    """Nonrelativistic closed-shell orbitals with kinetically balanced small parts."""
    rhf = scf.RHF(s.mol)
    rhf.conv_tol = 1e-11
    rhf.kernel()
    orb = np.kron(np.eye(2), rhf.mo_coeff[:, rhf.mo_occ > 0])
    return np.linalg.qr(np.vstack([s.to_l @ orb, s.to_s @ orb / (2 * s.c)]))[0]


def outside_energy(s, occ):
    """Energy of given orbitals from the spinor integrals of the library's own code."""
    n = len(occ) // 2
    to_spin = np.vstack(s.mol.sph2spinor_coeff())     # spinors -> (spin, function)
    upper = dag(to_spin) @ np.linalg.solve(s.to_l, occ[:n])
    lower = dag(to_spin) @ np.linalg.solve(s.to_s, occ[n:]) * (2 * s.c)
    orb = np.vstack([upper, lower])
    dm = orb @ dag(orb)
    code = scf.DHF(s.mol)
    code.build()
    return code.energy_tot(dm, code.get_hcore(), code.get_veff(s.mol, dm))


def embed(pt, part, vector):
    x = np.zeros(len(pt.g))
    x[part] = vector
    return x


eig = np.linalg.eigvalsh
li = [(0, a) for a in (0.04, 0.2, 1.0, 5.0, 25.0, 125.0)] + [(1, 0.2)]
hy = [(0, a) for a in (0.1, 0.5, 2.5, 12.5)]
shells = {'Li': li, 'H': hy}
print(f"speed of light c = {LIGHT:.6f} a.u.;  -4c^2 = {-4*LIGHT**2:.2f} hartree")
print("LiH basis, Li s exponents (bohr^-2):", *[a for l, a in li if l == 0])
print("LiH basis, Li p exponent (bohr^-2):", *[a for l, a in li if l == 1])
print("LiH basis, H s exponents (bohr^-2):", *[a for l, a in hy])

# ---- LiH near equilibrium: closed shell plus random electronic and positronic errors
R1 = 3.0
lih = build(f'Li 0 0 0; H 0 0 {R1}', shells, LIGHT)
pt = local_model(lih, closed_shell(lih))
rng = np.random.default_rng(3)
unit = lambda k: (lambda v: v / norm(v))(rng.standard_normal(k))
size_e, size_p = 0.05, 0.01
start = rotate(pt, embed(pt, pt.e, size_e * unit(len(pt.e)))
               + embed(pt, pt.p, size_p * unit(len(pt.p))))

# gradient and Hessian blocks against finite differences of the energy
pt = local_model(lih, start)
t = 1e-3
at = lambda x: energy(lih, rotate(pt, x))
for part in (pt.e, pt.p):
    x = embed(pt, part, unit(len(part)))
    up, down = at(t * x), at(-t * x)
    slope, curve = (up - down) / (2 * t), (up + down - 2 * pt.E) / t**2
    assert abs(slope - pt.g @ x) < 1e-4 * (1 + abs(slope))
    assert abs(curve - x @ pt.H @ x) < 1e-4 * abs(curve)
u, sv, vt = np.linalg.svd(pt.hep, full_matrices=False)
xe, xp = embed(pt, pt.e, t * u[:, 0]), embed(pt, pt.p, t * vt[0])
cross = (at(xe + xp) - at(xe - xp) - at(xp - xe) + at(-xe - xp)) / (4 * t**2)
assert abs(cross - sv[0]) < 1e-2 * sv[0]

start_energy = pt.E
eq, hist = optimise(lih, start)
cycles = 50
e_scf = damped_diagonalisation(lih, start, cycles)
e_out = outside_energy(lih, eq.occ)
ee, pp, full = eig(eq.hee), eig(eq.hpp), eig(eq.H)
print(f"LiH distance R = {R1} bohr")
print(f"  start errors: electronic {size_e}, positronic {size_p} (rotation norm)")
print(f"  start energy          {start_energy:.6f} hartree")
print(f"  minimax energy        {eq.E:.8f} hartree")
print(f"  {cycles} damped Fock diagonalisations  {e_scf:.8f} hartree")
print(f"  same orbitals, independent integral code {e_out:.8f} hartree")
print(f"  accepted steps        {len(hist)-1}")
print("  last gradient norms  ", *[f"{v:.1e}" for v in hist[-5:]], "hartree")
print(f"  highest occupied, lowest virtual  {eq.e_occ[-1]:.5f}, {eq.e_el[0]:.5f} hartree")
print(f"  2 x orbital gap       {2*(eq.e_el[0]-eq.e_occ[-1]):.5f} hartree")
print(f"  Hee eigenvalues       {ee[0]:.5f} to {ee[-1]:.2f} hartree")
print(f"  Hpp eigenvalues       {pp[0]:.2f} to {pp[-1]:.2f} hartree")
print(f"  full H: positive {np.sum(full > 0)}, negative {np.sum(full < 0)}")
assert abs(e_out - eq.E) < 1e-6
assert abs(e_scf - eq.E) < 1e-6
assert start_energy < eq.E and hist[-1] < 0.05 * hist[-2]
assert ee[0] > 0 and pp[-1] < 0
assert np.sum(full > 0) == len(ee) and np.sum(full < 0) == len(pp)
assert abs(pp[-1] / (-4 * LIGHT**2) - 1) < 0.01

# ---- stretched LiH: plain Newton from the nonrelativistic closed shell
R2 = 6.0
far = build(f'Li 0 0 0; H 0 0 {R2}', shells, LIGHT)
occ = closed_shell(far)
for _ in range(12):
    sad = local_model(far, occ)
    if norm(sad.g) < 1e-6:
        break
    occ = rotate(sad, -np.linalg.solve(sad.H, sad.g))
assert norm(sad.g) < 1e-6
w, u = np.linalg.eigh(sad.hee)
pp_sad = eig(sad.hpp)
n_bad = np.sum(eig(sad.heff) < 0)
assert w[0] < -1e-3 and pp_sad[-1] < 0
assert np.sum(eig(sad.H) < 0) == len(sad.p) + n_bad
kick = 0.3
low, hist2 = optimise(far, rotate(sad, embed(sad, sad.e, kick * u[:, 0])))
w_low = eig(low.heff)
zero = abs(w_low) < 1e-4
print(f"LiH distance R = {R2} bohr")
print(f"  closed-shell energy (plain Newton)  {sad.E:.8f} hartree")
print(f"  its lowest Hee eigenvalues ", *[f"{v:.5f}" for v in w[:4]], "hartree")
print(f"  its negative Heff eigenvalues: {n_bad}")
print(f"  its highest Hpp eigenvalue  {pp_sad[-1]:.2f} hartree")
print(f"  kick {kick}, then minimax energy    {low.E:.8f} hartree")
print(f"  energy lowering             {1000*(sad.E-low.E):.3f} millihartree")
print(f"  accepted steps {len(hist2)-1}; zero modes (below 1e-4 hartree) {np.sum(zero)}")
print(f"  lowest nonzero Heff eigenvalue {w_low[~zero][0]:.5f} hartree")
assert low.E < sad.E - 1e-4 and w_low[0] > -1e-5 and eig(low.hpp)[-1] < 0


# ---- two-electron model ions
def ion(Z, c):
    a = [0.08 * Z**2 * 3.0**k for k in range(7)]
    return build('H 0 0 0', {'H': [(0, x) for x in a] + [(1, x) for x in a[:2]]}, c, Z)


Z = 80
heavy = ion(Z, LIGHT)
hp, hist3 = optimise(heavy, lowest_electronic(heavy.h, 2))
vmax = -np.trace(dag(hp.occ) @ heavy.pot @ hp.occ).real / Z   # spherical: top at nucleus
delta = hp.e_occ[0] - hp.e_pos.max()
bound = -2 * delta + 4 * vmax
ee, pp, ww = eig(hp.hee), eig(hp.hpp), eig(hp.W)
print(f"model ion: nuclear charge {Z}, 2 electrons; exponents 0.08 Z^2 3^k bohr^-2")
print("  s: k = 0..6, p: k = 0..1")
print(f"  minimax energy {hp.E:.5f} hartree in {len(hist3)-1} steps")
print(f"  occupied orbital energy {hp.e_occ[0]:.4f} hartree")
print(f"  highest negative-energy level {hp.e_pos.max():.4f} hartree")
print(f"  Delta = {delta:.3f} hartree;  2 vmax = {2*vmax:.3f} hartree")
print(f"  two-electron part of H: {ww[0]:.3f} to {ww[-1]:.3f} hartree")
print(f"  its bound 4 vmax = {4*vmax:.3f} hartree")
print(f"  highest Hpp eigenvalue {pp[-1]:.3f}, bound {bound:.3f} hartree")
print(f"  lowest Hee eigenvalue {ee[0]:.3f} hartree")
assert delta > 2 * vmax and pp[-1] <= bound < 0 < ee[0]
assert -4 * vmax <= ww[0] and ww[-1] <= 4 * vmax
occ = lowest_electronic(heavy.h, 2)
n_naive = 30
for _ in range(n_naive):                 # descends along every Hessian eigenvector
    q = local_model(heavy, occ)
    w, u = np.linalg.eigh(q.H)
    x = -u @ ((u.T @ q.g) / np.maximum(abs(w), 1.0))
    occ = rotate(q, x * min(1.0, 0.5 / max(norm(x), 1e-30)))
collapsed = energy(heavy, occ)
print(f"  energy after {n_naive} all-descending steps {collapsed:.1f} hartree")
assert collapsed < hp.E - 1000

# ---- Heff against explicit maximisation over positronic rotations
Zs, cs = 5, 15.0
small = ion(Zs, cs)
sp, _ = optimise(small, lowest_electronic(small.h, 2))
w, u = np.linalg.eigh(sp.heff - sp.hee)
assert w[0] > -1e-9
t, gains = 1e-3, []
for sign in (1, -1):
    occ = rotate(sp, embed(sp, sp.e, sign * t * u[:, -1]))
    before = energy(small, occ)
    for _ in range(4):
        q = local_model(small, occ)
        occ = rotate(q, embed(q, q.p, -q.sol[:, -1]))
    gains.append(energy(small, occ) - before)
measured = 2 * np.mean(gains) / t**2
print(f"model ion: nuclear charge {Zs}, 2 electrons, c = {cs} a.u.")
print(f"  largest eigenvalue of Heff - Hee        {w[-1]:.4e} hartree")
print(f"  same from maximising the energy         {measured:.4e} hartree")
assert abs(measured - w[-1]) < 0.03 * w[-1]
print("all good")
```

It prints:

```
speed of light c = 137.035999 a.u.;  -4c^2 = -75115.46 hartree
LiH basis, Li s exponents (bohr^-2): 0.04 0.2 1.0 5.0 25.0 125.0
LiH basis, Li p exponent (bohr^-2): 0.2
LiH basis, H s exponents (bohr^-2): 0.1 0.5 2.5 12.5
LiH distance R = 3.0 bohr
  start errors: electronic 0.05, positronic 0.01 (rotation norm)
  start energy          -11.658267 hartree
  minimax energy        -7.95803671 hartree
  50 damped Fock diagonalisations  -7.95803671 hartree
  same orbitals, independent integral code -7.95803671 hartree
  accepted steps        3
  last gradient norms   7.5e+02 1.5e-01 9.2e-05 7.1e-09 hartree
  highest occupied, lowest virtual  -0.30049, 0.02797 hartree
  2 x orbital gap       0.65692 hartree
  Hee eigenvalues       0.14101 to 460.58 hartree
  Hpp eigenvalues       -75728.56 to -75111.06 hartree
  full H: positive 176, negative 208
LiH distance R = 6.0 bohr
  closed-shell energy (plain Newton)  -7.87912864 hartree
  its lowest Hee eigenvalues  -0.16852 -0.16852 -0.16852 0.12568 hartree
  its negative Heff eigenvalues: 3
  its highest Hpp eigenvalue  -75110.79 hartree
  kick 0.3, then minimax energy    -7.90936235 hartree
  energy lowering             30.234 millihartree
  accepted steps 5; zero modes (below 1e-4 hartree) 2
  lowest nonzero Heff eigenvalue 0.03258 hartree
model ion: nuclear charge 80, 2 electrons; exponents 0.08 Z^2 3^k bohr^-2
  s: k = 0..6, p: k = 0..1
  minimax energy -6984.72886 hartree in 2 steps
  occupied orbital energy -3463.5966 hartree
  highest negative-energy level -39651.5831 hartree
  Delta = 36187.987 hartree;  2 vmax = 387.775 hartree
  two-electron part of H: -207.998 to -15.484 hartree
  its bound 4 vmax = 775.551 hartree
  highest Hpp eigenvalue -72412.462, bound -71600.422 hartree
  lowest Hee eigenvalue 5402.412 hartree
  energy after 30 all-descending steps -453411.6 hartree
model ion: nuclear charge 5, 2 electrons, c = 15.0 a.u.
  largest eigenvalue of Heff - Hee        1.4163e-03 hartree
  same from maximising the energy         1.4163e-03 hartree
all good
```
